# Two-pulse interference of phase-randomised coherent light on a balanced coupler: verification in Python

```python
# Result under test: two equally bright coherent pulses with uniformly random
# relative phase, on a balanced coupler, have the intensity correlation
#     G = mu^2 (1 - M/2),   visibility V = 1 - G/G_far = M/2 <= 1/2.
# mu: mean photons per input pulse; M = |integral u* v dt|^2: mode overlap;
# G_far: correlation when the pulses do not overlap in time.
# T: coupler power transmission; n_a, n_b: mean photons in the two inputs.
# Times are in ps and angular frequencies in rad/ps unless a name says otherwise.
import numpy as np
from math import factorial
from scipy.linalg import expm
from scipy.special import i0
from scipy.constants import h, c

rng = np.random.default_rng(7)
time = np.arange(-400.0, 1600.0, 1.0)
step = time[1] - time[0]
uniform_phases = 2 * np.pi * np.arange(64) / 64
pulse_fwhm = 100.0
sigma = pulse_fwhm / (2 * np.sqrt(2 * np.log(2)))


def normalise(field):
    return field / np.sqrt(np.sum(abs(field) ** 2) * step)


def pulse(delay=0.0, detuning=0.0, chirp=0.0):
    shape = -(1 + 1j * chirp) * (time - delay) ** 2 / (4 * sigma ** 2)
    return normalise(np.exp(shape - 1j * detuning * time))


def overlap(u, v):
    return abs(np.sum(np.conj(u) * v) * step) ** 2


def output_energies(u, v, n_a, n_b, T, phases):
    """Integrated output intensities, in photons, for each relative phase."""
    a = np.sqrt(n_a) * u[None, :]
    b = np.sqrt(n_b) * np.exp(1j * phases)[:, None] * v[None, :]
    out_c = np.sqrt(T) * a + 1j * np.sqrt(1 - T) * b
    out_d = 1j * np.sqrt(1 - T) * a + np.sqrt(T) * b
    return (np.sum(abs(out_c) ** 2, axis=1) * step,
            np.sum(abs(out_d) ** 2, axis=1) * step)


def far(v):
    """The same pulse moved 1000 ps later."""
    return np.roll(v, 1000)


def visibility(u, v, n_a=0.1, n_b=0.1, T=0.5, phases=uniform_phases, weights=None):
    near_c, near_d = output_energies(u, v, n_a, n_b, T, phases)
    far_c, far_d = output_energies(u, far(v), n_a, n_b, T, phases)
    return 1 - (np.average(near_c * near_d, weights=weights)
                / np.average(far_c * far_d, weights=weights))


def click_coincidence(u, v, n_a, n_b, T, eta, dark):
    w_c, w_d = output_energies(u, v, n_a, n_b, T, uniform_phases)
    return np.mean((1 - (1 - dark) * np.exp(-eta * w_c))
                   * (1 - (1 - dark) * np.exp(-eta * w_d)))


def click_visibility(u, v, n_a, n_b, T, eta, dark):
    return 1 - (click_coincidence(u, v, n_a, n_b, T, eta, dark)
                / click_coincidence(u, far(v), n_a, n_b, T, eta, dark))


def click_formula(m, M):
    return 2 * np.exp(-m) * (i0(m * np.sqrt(M)) - 1) / (1 - np.exp(-m)) ** 2


def imbalance_formula(n_a, n_b, T, M):
    R = 1 - T
    return 2 * T * R * n_a * n_b * M / ((T * n_a + R * n_b) * (R * n_a + T * n_b))


# Random pulse shapes, couplers and brightnesses: formula and upper bound.
largest_random = 0.0
for trial in range(60):
    window = np.exp(-(time / 60.0) ** 2)
    base = window * (rng.normal(size=time.size) + 1j * rng.normal(size=time.size))
    other = window * (rng.normal(size=time.size) + 1j * rng.normal(size=time.size))
    u_random = normalise(base)
    v_random = normalise(base + rng.uniform(0, 1.5) * other)
    M_random = overlap(u_random, v_random)
    assert abs(visibility(u_random, v_random) - M_random / 2) < 1e-9
    n_a, n_b, T = rng.uniform(0.05, 2), rng.uniform(0.05, 2), rng.uniform(0.1, 0.9)
    direct = visibility(u_random, v_random, n_a, n_b, T)
    assert abs(direct - imbalance_formula(n_a, n_b, T, M_random)) < 1e-9
    assert direct <= 2 * T * (1 - T) * M_random + 1e-9
    largest_random = max(largest_random, direct)
assert largest_random <= 0.5 + 1e-9

# Absolute size of the correlation and conservation of energy.
mu = 0.1
u = pulse()
detuning_GHz, delay = 1.0, 10.0
detuning = 2 * np.pi * detuning_GHz * 1e-3
v = pulse(delay, detuning)
M = overlap(u, v)
w_c, w_d = output_energies(u, v, mu, mu, 0.5, uniform_phases)
G_near = np.mean(w_c * w_d)
far_c, far_d = output_energies(u, far(v), mu, mu, 0.5, uniform_phases)
G_far = np.mean(far_c * far_d)
assert np.allclose(w_c + w_d, 2 * mu, atol=1e-12)
assert abs(G_near - mu ** 2 * (1 - M / 2)) < 1e-12
assert abs(G_far - mu ** 2) < 1e-12


# Gaussian overlap with delay, detuning and equal chirp; width of the dip.
def gaussian_overlap(delay, detuning, chirp):
    shift = detuning - chirp * delay / (2 * sigma ** 2)
    return np.exp(-delay ** 2 / (4 * sigma ** 2) - sigma ** 2 * shift ** 2)


for chirp in (-3.0, 0.0, 3.0):
    numerical = overlap(pulse(0, 0, chirp), pulse(delay, detuning, chirp))
    assert abs(numerical - gaussian_overlap(delay, detuning, chirp)) < 1e-8
dip_fwhm = np.sqrt(2) * pulse_fwhm
assert abs(visibility(u, pulse(dip_fwhm / 2)) - visibility(u, u) / 2) < 1e-8

# Incomplete phase randomisation, centred on full steering into one output.
spread_visibility = {}
for spread in (1.0, 2.0):
    offsets = np.linspace(-8 * spread, 8 * spread, 401)
    gauss = np.exp(-offsets ** 2 / (2 * spread ** 2))
    spread_visibility[spread] = visibility(u, u, phases=np.pi / 2 + offsets,
                                           weights=gauss)
    expected = (1 + np.exp(-2 * spread ** 2)) / 2
    assert abs(spread_visibility[spread] - expected) < 1e-8
two_phase_visibility = visibility(u, u, phases=np.array([np.pi / 2, -np.pi / 2]))
assert abs(two_phase_visibility - 1) < 1e-9

# Number states with partly matched modes: two inputs, two orthogonal modes each.
levels = 3
lower3 = np.diag(np.sqrt(np.arange(1, levels)), 1)


def four_mode(position):
    matrix = np.eye(1)
    for k in range(4):
        matrix = np.kron(matrix, lower3 if k == position else np.eye(levels))
    return matrix


a_u, a_w, b_u, b_w = [four_mode(k) for k in range(4)]
mixing = a_u.T @ b_u + a_w.T @ b_w
coupler4 = expm(1j * np.pi / 4 * (mixing + mixing.T))
count_c = a_u.T @ a_u + a_w.T @ a_w
count_d = b_u.T @ b_u + b_w.T @ b_w
vacuum = np.zeros(levels ** 4)
vacuum[0] = 1


def pair_coincidence(state):
    out = coupler4 @ state
    return np.real(np.vdot(out, count_c @ count_d @ out))


for M_pair in (0.0, 0.4, M, 1.0):
    create_b = np.sqrt(M_pair) * b_u.T + np.sqrt(1 - M_pair) * b_w.T
    one_each = pair_coincidence(a_u.T @ create_b @ vacuum)
    two_from_a = pair_coincidence(a_u.T @ a_u.T @ vacuum / np.sqrt(2))
    two_from_b = pair_coincidence(create_b @ create_b @ vacuum / np.sqrt(2))
    assert abs(one_each - (1 - M_pair) / 2) < 1e-10
    assert abs(two_from_a - 0.5) < 1e-10 and abs(two_from_b - 0.5) < 1e-10
    if M_pair == M:
        cross_part = mu ** 2 * one_each
        same_source_part = mu ** 2 / 2 * (two_from_a + two_from_b)
assert abs(cross_part + same_source_part - G_near) < 1e-11

# Full photon-number distributions, perfectly matched modes.
cut = 14
lower = np.diag(np.sqrt(np.arange(1, cut)), 1)
A, B = np.kron(lower, np.eye(cut)), np.kron(np.eye(cut), lower)
transfer = abs(expm(1j * np.pi / 4 * (A.T @ B + B.T @ A))) ** 2
numbers = np.arange(cut)
n_c, n_d = np.repeat(numbers, cut), np.tile(numbers, cut)
empty = (numbers == 0).astype(float)
mean = 0.2
distributions = {
    "single photon": (numbers == 1).astype(float),
    "coherent": np.array([np.exp(-mean) * mean ** k / factorial(k) for k in numbers]),
    "thermal": mean ** numbers / (1 + mean) ** (numbers + 1.0)}
source_visibility = {}
for name, p in distributions.items():
    matched = transfer @ np.kron(p, p)
    only_a, only_b = transfer @ np.kron(p, empty), transfer @ np.kron(empty, p)
    distinct = (only_a @ (n_c * n_d) + only_b @ (n_c * n_d)
                + (only_a @ n_c) * (only_b @ n_d) + (only_b @ n_c) * (only_a @ n_d))
    source_visibility[name] = 1 - matched @ (n_c * n_d) / distinct
    g = (p @ (numbers * (numbers - 1))) / (p @ numbers) ** 2
    assert abs(source_visibility[name] - 2 / (2 + 2 * g)) < 1e-6
    if name == "coherent":
        both_click = matched[(n_c > 0) & (n_d > 0)].sum()
        fock_click_visibility = 1 - both_click / (1 - np.exp(-mean)) ** 2
assert abs(fock_click_visibility - click_formula(mean, 1.0)) < 1e-8

# Click detectors: partial overlap and the bound at any brightness.
eta = 0.8
for brightness in (0.1, 1.0, 5.0):
    direct = click_visibility(u, v, brightness, brightness, 0.5, eta, 0.0)
    assert abs(direct - click_formula(eta * brightness, M)) < 1e-8
assert np.all(click_formula(np.linspace(0.01, 30, 500), 1.0) < 0.5)

# Worked example and the size of neglected effects.
wavelength = 1550e-9
dark = 100.0 * 1e-9
repetition = 10e6
V = visibility(u, v)
V_click = click_visibility(u, v, mu, mu, 0.5, eta, 0.0)
V_dark = click_visibility(u, v, mu, mu, 0.5, eta, dark)
P_near = click_coincidence(u, v, mu, mu, 0.5, eta, dark)
P_far = click_coincidence(u, far(v), mu, mu, 0.5, eta, dark)
V_coupler = visibility(u, v, mu, mu, 0.48)
V_bright = visibility(u, v, mu, 0.9 * mu)
V_all = click_visibility(u, v, mu, 0.9 * mu, 0.48, eta, dark)
V_chirp = {s: visibility(pulse(0, 0, s), pulse(delay, detuning, s)) for s in (3., -3.)}
energy_noise = 0.10
V_noise = 2 * M / (2 + 2 * (1 + energy_noise ** 2))
peak_power = mu * h * c / wavelength / (sigma * 1e-12 * np.sqrt(2 * np.pi))
tpa_coefficient, mode_area, length = 5e-12, 1e-13, 1e-2
tpa_loss = tpa_coefficient * peak_power * length / mode_area
# Phase delay from the bulk index change alone. The delay of a pulse follows the
# group index and thermal expansion: about 80 fs in bulk silicon and 100 to 110 fs
# in silicon wires, for the same length and warming.
thermal_delay_fs = length * 1.8e-4 * 10 / c * 1e15
detuning_pm = wavelength ** 2 * detuning_GHz * 1e9 / c * 1e12
assert max(V, V_click, V_all, *V_chirp.values()) < 0.5

print(f"wavelength: {wavelength*1e9:.0f} nm")
print(f"pulse width (FWHM): {pulse_fwhm:.0f} ps; rms width sigma: {sigma:.2f} ps")
print(f"mean photons per input pulse mu: {mu:.2f}")
print(f"residual delay: {delay:.0f} ps")
print(f"detuning: {detuning_GHz:.1f} GHz = {detuning_pm:.2f} pm")
print(f"delay exponent tau^2/(4 sigma^2): {delay**2/(4*sigma**2):.5f}")
print(f"detuning exponent (sigma dw)^2: {(sigma*detuning)**2:.5f}")
print(f"mode overlap M: {M:.4f}")
print(f"G far from dip: {G_far:.6f} photons^2")
print(f"G in dip: {G_near:.6f} photons^2")
print(f"  part, one photon from each source: {cross_part:.6f} photons^2")
print(f"  part, two from the same source: {same_source_part:.6f} photons^2")
print(f"visibility V: {100*V:.2f} percent")
print(f"visibility for M = 1: {100*visibility(u, u):.2f} percent")
print(f"dip full width at half depth: {dip_fwhm:.1f} ps")
for tau in (0.0, 50.0, 100.0, 200.0):
    print(f"G/G_far, no detuning, delay {tau:.0f} ps: {1-visibility(u, pulse(tau)):.4f}")
for name, value in source_visibility.items():
    print(f"matched modes, {name} inputs: V = {100*value:.2f} percent")
print(f"largest V in 60 random trials: {100*largest_random:.2f} percent")
print(f"two opposite phases only, M = 1: V = {100*two_phase_visibility:.1f} percent")
for spread, value in spread_visibility.items():
    print(f"phase spread {spread:.0f} rad rms, M = 1: V = {100*value:.2f} percent")
print(f"total efficiency from coupler to click: {100*eta:.0f} percent")
print(f"dark-count probability per 1 ns gate: {dark:.1e}")
print(f"click V without dark counts: {100*V_click:.3f} percent")
print(f"change of click V by dark counts: {100*(V_dark-V_click):.1e} percentage points")
for m in (0.08, 1.0, 5.0):
    print(f"click V, M = 1, eta*mu = {m:.2f}: {100*click_formula(m, 1.0):.3f} percent")
print(f"click coincidence per pulse pair, far: {P_far:.6f}")
print(f"click coincidence per pulse pair, dip: {P_near:.6f}")
print(f"repetition rate: {repetition/1e6:.0f} MHz; period: {1e9/repetition:.0f} ns")
print(f"coincidence rate, far: {P_far*repetition:.0f} per s")
print(f"coincidence rate, dip: {P_near*repetition:.0f} per s")
print(f"V with 48:52 coupler: {100*V_coupler:.2f} percent")
print(f"V with one input 10 percent weaker: {100*V_bright:.2f} percent")
print(f"click V, both imbalances and dark counts: {100*V_all:.2f} percent")
for s, value in V_chirp.items():
    print(f"V with equal chirp C = {s:+.0f}: {100*value:.2f} percent")
print(f"V with {100*energy_noise:.0f} percent rms energy noise: {100*V_noise:.2f} percent")
print(f"peak power of one input pulse: {peak_power*1e9:.3f} nW")
print(f"two-photon absorption in 1 cm silicon: {tpa_loss:.1e} of the power")
print(f"phase-delay drift from index change, 1 cm bulk silicon, 10 K: {thermal_delay_fs:.0f} fs")
print("no test failed")
```

It prints:

```
wavelength: 1550 nm
pulse width (FWHM): 100 ps; rms width sigma: 42.47 ps
mean photons per input pulse mu: 0.10
residual delay: 10 ps
detuning: 1.0 GHz = 8.01 pm
delay exponent tau^2/(4 sigma^2): 0.01386
detuning exponent (sigma dw)^2: 0.07119
mode overlap M: 0.9185
G far from dip: 0.010000 photons^2
G in dip: 0.005408 photons^2
  part, one photon from each source: 0.000408 photons^2
  part, two from the same source: 0.005000 photons^2
visibility V: 45.92 percent
visibility for M = 1: 50.00 percent
dip full width at half depth: 141.4 ps
G/G_far, no detuning, delay 0 ps: 0.5000
G/G_far, no detuning, delay 50 ps: 0.6464
G/G_far, no detuning, delay 100 ps: 0.8750
G/G_far, no detuning, delay 200 ps: 0.9980
matched modes, single photon inputs: V = 100.00 percent
matched modes, coherent inputs: V = 50.00 percent
matched modes, thermal inputs: V = 33.33 percent
largest V in 60 random trials: 48.18 percent
two opposite phases only, M = 1: V = 100.0 percent
phase spread 1 rad rms, M = 1: V = 56.77 percent
phase spread 2 rad rms, M = 1: V = 50.02 percent
total efficiency from coupler to click: 80 percent
dark-count probability per 1 ns gate: 1.0e-07
click V without dark counts: 45.915 percent
change of click V by dark counts: -1.1e-04 percentage points
click V, M = 1, eta*mu = 0.08: 49.993 percent
click V, M = 1, eta*mu = 1.00: 48.992 percent
click V, M = 1, eta*mu = 5.00: 35.842 percent
click coincidence per pulse pair, far: 0.005911
click coincidence per pulse pair, dip: 0.003197
repetition rate: 10 MHz; period: 100 ns
coincidence rate, far: 59111 per s
coincidence rate, dip: 31970 per s
V with 48:52 coupler: 45.85 percent
V with one input 10 percent weaker: 45.80 percent
click V, both imbalances and dark counts: 45.72 percent
V with equal chirp C = +3: 48.94 percent
V with equal chirp C = -3: 33.57 percent
V with 10 percent rms energy noise: 45.69 percent
peak power of one input pulse: 0.120 nW
two-photon absorption in 1 cm silicon: 6.0e-11 of the power
phase-delay drift from index change, 1 cm bulk silicon, 10 K: 60 fs
no test failed
```
